# Explicit Dopant Forces plus Full Brooks-Herring Scattering Count Impurities Twice: a numerical check

```python
# Result under test: explicit forces from screened dopant ions already relax electron
# momentum; adding the full Brooks-Herring (BH) rate counts that relaxation twice and
# lowers the mobility. The correct added rate is only what the force does not resolve.
# Screened ion:   V(r)    = -(C/r) exp(-kappa r)
# Resolved force: V_MD(r) = -(C/r) [exp(-kappa r) - exp(-K r)], K = 1/softening length
# E: kinetic energy, h2m = hbar^2/(2 m), sigma: momentum-transfer cross-section.
# Box tests use m = speed = screening length = 1; the device example uses nm and eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.special import roots_genlaguerre, spherical_jn, spherical_yn


def sigma_bh(E, C, kappa, h2m):
    beta2 = 4 * E / h2m / kappa**2
    return 2 * np.pi * (C / (2 * E))**2 * (np.log1p(beta2) - beta2 / (1 + beta2))


def sigma_impulse(E, C, kappa, K):
    ratio = (K**2 + kappa**2) / (K**2 - kappa**2)
    return 2 * np.pi * (C / (2 * E))**2 * (ratio * np.log(K**2 / kappa**2) - 2)


GL_X, GL_W = np.polynomial.legendre.leggauss(200)
PHI, PHI_W = (GL_X + 1) * np.pi / 4, GL_W * np.pi / 4


def sigma_classical(E, C, kappa, K, n_b=500):
    """Exact classical deflection integral for the softened screened ion."""
    def potential(r):
        return C * np.exp(-kappa * r) * np.expm1(-(K - kappa) * r) / r

    def g(r):
        return r**2 * (1 - potential(r) / E)
    t = (np.arange(n_b) + 0.5) / n_b
    b_max = 10 / kappa
    b = b_max * t**2
    r = np.geomspace(1e-7, 30, 4000) / kappa
    outer_min = np.minimum.accumulate(g(r)[::-1])[::-1]
    i = np.searchsorted(outer_min, b**2, side="right")
    low, high = r[i - 1].copy(), r[i].copy()
    for _ in range(55):                      # outermost turning point
        mid = 0.5 * (low + high)
        above = g(mid) > b**2
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    x = np.cos(PHI)[None, :]
    turning = high[:, None]
    radicand = 1 - (b[:, None] * x / turning)**2 - potential(turning / x) / E
    integral = np.sum(PHI_W * np.sin(PHI) / np.sqrt(np.maximum(radicand, 1e-15)), axis=1)
    theta = np.pi - 2 * b / high * integral
    return np.sum(2 * np.pi * b * 2 * np.sin(theta / 2)**2 * 2 * b_max * t) / n_b


def sigma_quantum(E, C, kappa, h2m, l_max=46, h=0.02):
    """Partial-wave cross-section of the unsoftened screened ion (Numerov)."""
    E = np.atleast_1d(E)
    k = np.sqrt(E / h2m)[None, :]
    l = np.arange(l_max + 1)[:, None]
    n_steps = int(14 / kappa / h)
    n_back = int(round(1.0 / h))
    w_old = u = w = np.zeros((l_max + 1, E.size))
    f = np.zeros_like(u)
    with np.errstate(all="ignore"):          # discarded start values may overflow
        for j in range(1, n_steps + 1):
            r = j * h
            w_next = 2 * w - w_old + h * h * f * u
            f = l * (l + 1) / r**2 - C * np.exp(-kappa * r) / (r * h2m) - k**2
            factor = 1 - h * h * f / 12
            u = w_next / factor
            if j <= l_max + 2:               # regular power series near the origin
                start = r**(l + 1.0) * (1 - C * r / (2 * h2m * (l + 1))) + 0 * k
                u = np.where(j <= l + 2, start, u)
                w_next = np.where(j <= l + 2, factor * start, w_next)
            w_old, w = w, w_next
            if j == n_steps - n_back:
                u1, r1 = u.copy(), r
    r2 = n_steps * h
    F1, F2 = r1 * spherical_jn(l, k * r1), r2 * spherical_jn(l, k * r2)
    G1, G2 = r1 * spherical_yn(l, k * r1), r2 * spherical_yn(l, k * r2)
    delta = np.arctan((u * F1 - u1 * F2) / (u * G1 - u1 * G2))
    terms = (l[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2
    return 4 * np.pi / k[0]**2 * terms.sum(axis=0)


# ---------- device parameters (rough typical silicon-like values) ----------
T, eps_r, mass, mass_dos, valleys = 300.0, 11.7, 0.26, 0.328, 6
n_ion, mu_lattice, donor_level = 1e-3, 1400.0, 0.045     # nm^-3, cm2/Vs, eV
kT = sc.k * T / sc.e
C_si = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9
h2m_free = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
h2m_si = h2m_free / mass
kappa_si = np.sqrt(4 * np.pi * C_si * n_ion / kT)
E3 = 3 * kT

# ---------- cross-section tests ----------
k3 = np.sqrt(E3 / h2m_si)


def born_angle(theta):
    q2 = 2 * k3**2 * (1 - np.cos(theta))
    amplitude = C_si / h2m_si / (q2 + kappa_si**2)
    return 2 * np.pi * np.sin(theta) * (1 - np.cos(theta)) * amplitude**2


born_number = quad(born_angle, 0, np.pi)[0]
assert abs(born_number / sigma_bh(E3, C_si, kappa_si, h2m_si) - 1) < 1e-6
weak = C_si / 100
wave_weak = 0.5 * (sigma_quantum(E3, weak, kappa_si, h2m_si)[0]
                   + sigma_quantum(E3, -weak, kappa_si, h2m_si)[0])
wave_ratio = wave_weak / sigma_bh(E3, weak, kappa_si, h2m_si)
assert abs(wave_ratio - 1) < 0.01            # second-order coupling and grid error
K_box, k_box, C_box, n_box = 4.0, 4.0, 0.03, 0.5
path_weak = 0.5 * (sigma_classical(0.5, 0.002, 1.0, K_box)
                   + sigma_classical(0.5, -0.002, 1.0, K_box))
path_ratio = path_weak / sigma_impulse(0.5, 0.002, 1.0, K_box)
assert abs(path_ratio - 1) < 0.01

# ---------- many-ion box: force only, force + full BH, force + complementary BH ----------
dq = 2 * k_box / 4000
q_tab = (np.arange(4000) + 0.5) * dq
v_full = 4 * np.pi * C_box / (q_tab**2 + 1)
v_core = 4 * np.pi * C_box / (q_tab**2 + K_box**2)
v_md = v_full - v_core


def momentum_rate(v_squared):
    return n_box / (4 * np.pi) * np.sum(q_tab**3 * v_squared) * dq


def make_events(v_squared):
    weight = q_tab * v_squared
    total = n_box * k_box**2 / (2 * np.pi) * weight.sum() * dq
    return total, np.cumsum(weight) / weight.sum()


events = {1: make_events(v_full**2), 2: make_events(v_full**2 - v_md**2)}
n_grid, dx, dt, n_each, n_boxes = 128, 0.125, 0.125, 4500, 4
side = n_grid * dx
n_ions_box = int(round(n_box * side**3))
step_1, step_2 = 32, 128
rng = np.random.default_rng(7)
qa = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
qc = 2 * np.pi * np.fft.rfftfreq(n_grid, dx)
q_axes = [qa[:, None, None], qa[None, :, None], qc[None, None, :]]
q_sq = q_axes[0]**2 + q_axes[1]**2 + q_axes[2]**2
window = 1.0                                 # undo smoothing by linear interpolation
for q_axis in q_axes:
    window = window * np.sinc(q_axis * dx / (2 * np.pi))**2
kernel = -4 * np.pi * C_box * (1 / (q_sq + 1) - 1 / (q_sq + K_box**2)) / window / dx**3
box_rates = np.zeros((n_boxes, 3))
for box in range(n_boxes):
    sites = rng.integers(0, n_grid**3, n_ions_box)
    counts = np.bincount(sites, minlength=n_grid**3).reshape((n_grid,) * 3)
    v_hat = np.fft.rfftn(counts) * kernel
    force = [np.fft.irfftn(-1j * qi * v_hat, s=(n_grid,) * 3, axes=(0, 1, 2))
             for qi in q_axes]
    pos = rng.random((3, 3 * n_each)) * side
    vel = rng.normal(size=(3, 3 * n_each))
    vel /= np.linalg.norm(vel, axis=0)
    vel0 = vel.copy()
    memory = {}
    for step in range(1, step_2 + 1):
        pos += 0.5 * dt * vel
        pos %= side
        grid_pos = pos / dx
        for a in range(3):
            vel[a] += dt * map_coordinates(force[a], grid_pos, order=1,
                                           mode="grid-wrap", prefilter=False)
        pos += 0.5 * dt * vel
        for group, (total, cdf) in events.items():
            hit = np.flatnonzero(rng.random(n_each) < -np.expm1(-total * dt))
            hit += group * n_each
            q = np.interp(rng.random(hit.size), cdf, q_tab)
            c = 1 - q**2 / (2 * k_box**2)
            speed = np.linalg.norm(vel[:, hit], axis=0)
            axis = vel[:, hit] / speed
            side_way = rng.normal(size=axis.shape)
            side_way -= axis * np.sum(axis * side_way, axis=0)
            side_way /= np.linalg.norm(side_way, axis=0)
            vel[:, hit] = speed * (c * axis + np.sqrt(np.maximum(1 - c * c, 0)) * side_way)
        if step in (step_1, step_2):
            cosine = np.sum(vel * vel0, axis=0) / np.linalg.norm(vel, axis=0)
            memory[step] = cosine.reshape(3, n_each).mean(axis=1)
    box_rates[box] = np.log(memory[step_1] / memory[step_2]) / ((step_2 - step_1) * dt)
measured = box_rates.mean(axis=0)
errors = box_rates.std(axis=0, ddof=1) / np.sqrt(n_boxes)
g_md = n_box * sigma_impulse(0.5, C_box, 1.0, K_box)
g_md_exact = n_box * sigma_classical(0.5, C_box, 1.0, K_box)
g_bh = n_box * sigma_bh(0.5, C_box, 1.0, 1 / (2 * k_box**2))
g_core = momentum_rate(v_core**2)
g_cross = momentum_rate(2 * v_md * v_core)
# tolerance: few-percent ion sampling noise plus second-order coupling
assert abs(measured[0] / g_md - 1) < 0.10
assert abs(measured[1] / (g_md + g_bh) - 1) < 0.10
assert abs(measured[2] / g_bh - 1) < 0.10

# ---------- device mobilities ----------
x, weight = roots_genlaguerre(24, 1.5)
keep = x < 16
x, weight = x[keep], weight[keep]
E = x * kT
to_mu = sc.e / (mass * sc.m_e) * 1e4         # seconds -> cm2/Vs
lattice_0 = to_mu * (1 / (0.75 * np.sqrt(np.pi))) / mu_lattice


def speed_nm(energy, m):
    return np.sqrt(2 * energy * sc.e / (m * sc.m_e)) * 1e9


def mobility(impurity_rate):
    rate = lattice_0 * np.sqrt(x) + impurity_rate
    return to_mu * np.sum(weight / rate) / weight.sum()


flux = n_ion * speed_nm(E, mass)
rate_bh = flux * sigma_bh(E, C_si, kappa_si, h2m_si)
rate_quantum = flux * sigma_quantum(E, C_si, kappa_si, h2m_si)
mu_bh, mu_quantum = mobility(rate_bh), mobility(rate_quantum)
table = []
for soft in (0.5, 1.0, 2.0):
    rate_md = flux * np.array([sigma_classical(e, C_si, kappa_si, 1 / soft) for e in E])
    rate_core = flux * sigma_bh(E, C_si, 1 / soft, h2m_si)
    table.append((soft, mobility(rate_md), mobility(rate_md + rate_bh),
                  mobility(np.maximum(rate_md, rate_bh)), mobility(rate_md + rate_core)))
s3_bh = sigma_bh(E3, C_si, kappa_si, h2m_si)
s3_md = sigma_classical(E3, C_si, kappa_si, 2.0)
s3_quantum = sigma_quantum(E3, C_si, kappa_si, h2m_si)[0]
assert 0.5 < s3_md / s3_bh < 1.5             # the fine force carries most of the BH rate

# ---------- size of neglected effects, for an ideally resolved force (MD rate = BH) ----------
xs = np.linspace(1e-3, 6.3, 4000)**2
boltz = xs**1.5 * np.exp(-xs)


def pair(w=boltz, ions=n_ion, screening=1.0, m_wave=mass, fast_ee=False):
    kap = np.sqrt(4 * np.pi * C_si * ions / kT * screening)
    bh = ions * speed_nm(xs * kT, m_wave) * sigma_bh(xs * kT, C_si, kap, h2m_free / m_wave)
    out = []
    for copies in (1, 2):
        rate = lattice_0 * np.sqrt(xs) + copies * bh
        norm = trapezoid(w, xs)
        tau = norm / trapezoid(w * rate, xs) if fast_ee else trapezoid(w / rate, xs) / norm
        out.append(to_mu * tau)
    return out


base = pair()
assert abs(base[0] / mu_bh - 1) < 0.01       # two different energy quadratures
Nc = 2 * valleys * (kT / (4 * np.pi * h2m_free / mass_dos))**1.5


def fermi(eta):
    return 1 / (1 + np.exp(xs - eta))


eta = brentq(lambda y: 2 / np.sqrt(np.pi) * trapezoid(np.sqrt(xs) * fermi(y), xs)
             - n_ion / Nc, -12, 5)
slope = fermi(eta) * (1 - fermi(eta))
screen_fd = trapezoid(np.sqrt(xs) * slope, xs) / trapezoid(np.sqrt(xs) * fermi(eta), xs)
n1 = Nc / 2 * np.exp(-donor_level / kT)
ionized = (-n1 + np.sqrt(n1**2 + 4 * n1 * n_ion)) / (2 * n_ion)
variants = [("base model", base),
            ("Fermi statistics", pair(w=xs**1.5 * slope, screening=screen_fd)),
            ("separate DOS mass", pair(m_wave=mass_dos)),
            ("isolated-donor ionization", pair(ions=ionized * n_ion)),
            ("fast electron-electron limit", pair(fast_ee=True))]

print("TESTS OF CROSS-SECTIONS (ratios, dimensionless)")
print(f"weak partial waves / BH formula: {wave_ratio:.5f}")
print(f"weak classical paths / impulse formula: {path_ratio:.5f}")
print("ION BOX (mass = speed = screening length = 1)")
print(f"C {C_box}, ion density {n_box}, K {K_box}, k {k_box}")
print(f"boxes {n_boxes}, ions per box {n_ions_box}, electrons per case and box {n_each}")
print(f"predicted force-only rate: {g_md:.5f}; exact one-ion paths: {g_md_exact:.5f}")
print(f"predicted full BH rate: {g_bh:.5f}; sum with force: {g_md + g_bh:.5f}")
print(f"core-only BH rate: {g_core:.5f}; cross-term rate: {g_cross:.5f}")
for name, value, err in zip(("force only", "force + full BH", "force + complementary BH"),
                            measured, errors):
    print(f"measured {name}: {value:.5f} +- {err:.5f}")
print(f"measured excess of double counting over BH: {100 * (measured[1] / g_bh - 1):.1f} %")
print("DEVICE EXAMPLE")
print(f"T {T:.0f} K, donors {n_ion * 1e21:.1e} cm^-3, permittivity {eps_r}, mass {mass} m_e")
print(f"lattice mobility input: {mu_lattice:.0f} cm2/Vs; kT: {kT:.5f} eV")
print(f"C: {C_si:.4f} eV nm; Debye length: {1 / kappa_si:.3f} nm")
print(f"at E = 3 kT = {E3:.4f} eV: k {k3:.3f} nm^-1, beta {2 * k3 / kappa_si:.2f}")
print(f"sigma at 3 kT, BH: {s3_bh:.2f} nm2; force with s=0.5 nm: {s3_md:.2f} nm2")
print(f"sigma at 3 kT, partial waves: {s3_quantum:.2f} nm2")
print(f"mobility, BH once: {mu_bh:.0f} cm2/Vs; partial waves once: {mu_quantum:.0f} cm2/Vs")
print("mobilities in cm2/Vs: force | force+full BH | force+remaining rate | force+core BH")
for soft, m1, m2, m3, m4 in table:
    print(f"s = {soft:.1f} nm: {m1:.0f} | {m2:.0f} | {m3:.0f} | {m4:.0f}")
    print(f"  full BH added: {100 * (m2 / m1 - 1):.1f} % vs force, "
          f"{100 * (m2 / mu_bh - 1):.1f} % vs BH once")
print(f"softened well depth at s=0.5 nm: {C_si * (2 - kappa_si):.3f} eV")
print("NEGLECTED EFFECTS, ideal force: mobility once | twice (cm2/Vs) | ratio")
for name, (once, twice) in variants:
    print(f"{name}: {once:.0f} | {twice:.0f} | {twice / once:.3f}")
print(f"DOS mass: {mass_dos} m_e; valleys: {valleys}; donor level: {donor_level} eV")
print(f"reduced Fermi level: {eta:.2f}; Fermi screening factor: {screen_fd:.4f}")
print(f"ionized fraction, isolated donor level: {ionized:.3f}")
print(f"ions in a screening sphere: {4 * np.pi / 3 * n_ion / kappa_si**3:.3f}")
print("all tests passed")
```

Printed output:

```
TESTS OF CROSS-SECTIONS (ratios, dimensionless)
weak partial waves / BH formula: 0.99998
weak classical paths / impulse formula: 1.00000
ION BOX (mass = speed = screening length = 1)
C 0.03, ion density 0.5, K 4.0, k 4.0
boxes 4, ions per box 2048, electrons per case and box 4500
predicted force-only rate: 0.00323; exact one-ion paths: 0.00318
predicted full BH rate: 0.00902; sum with force: 0.01225
core-only BH rate: 0.00229; cross-term rate: 0.00356
measured force only: 0.00305 +- 0.00008
measured force + full BH: 0.01191 +- 0.00022
measured force + complementary BH: 0.00893 +- 0.00022
measured excess of double counting over BH: 32.0 %
DEVICE EXAMPLE
T 300 K, donors 1.0e+18 cm^-3, permittivity 11.7, mass 0.26 m_e
lattice mobility input: 1400 cm2/Vs; kT: 0.02585 eV
C: 0.1231 eV nm; Debye length: 4.088 nm
at E = 3 kT = 0.0776 eV: k 0.727 nm^-1, beta 5.95
sigma at 3 kT, BH: 10.37 nm2; force with s=0.5 nm: 7.52 nm2
sigma at 3 kT, partial waves: 11.30 nm2
mobility, BH once: 601 cm2/Vs; partial waves once: 573 cm2/Vs
mobilities in cm2/Vs: force | force+full BH | force+remaining rate | force+core BH
s = 0.5 nm: 661 | 450 | 601 | 654
  full BH added: -31.9 % vs force, -25.1 % vs BH once
s = 1.0 nm: 793 | 500 | 601 | 736
  full BH added: -37.0 % vs force, -16.8 % vs BH once
s = 2.0 nm: 1042 | 563 | 601 | 745
  full BH added: -46.0 % vs force, -6.3 % vs BH once
softened well depth at s=0.5 nm: 0.216 eV
NEGLECTED EFFECTS, ideal force: mobility once | twice (cm2/Vs) | ratio
base model: 601 | 422 | 0.702
Fermi statistics: 601 | 422 | 0.703
separate DOS mass: 605 | 427 | 0.706
isolated-donor ionization: 643 | 461 | 0.717
fast electron-electron limit: 558 | 360 | 0.645
DOS mass: 0.328 m_e; valleys: 6; donor level: 0.045 eV
reduced Fermi level: -3.33; Fermi screening factor: 0.9877
ionized fraction, isolated donor level: 0.764
ions in a screening sphere: 0.286
all tests passed
```
